Recombination through a three-charge-state dangling bond at an interface, part 1

(Sections cited here and not found follow in the second part.)

## First half: balance of the charge-state populations

A device calculation that includes dangling bonds at a silicon–oxide interface has to decide how to enter them. One choice is to give each of the two transition levels its own ordinary recombination centre and add the two rates. The other is to solve for the three charge states of one defect. A second decision follows: whether the energies of the levels are needed, or whether capture coefficients suffice. Both decisions depend on the steady recombination rate derived here.

**The model.** The dangling bond is written D+, D0 or D− according to its charge: it holds no electron, one electron or two electrons in the defect orbital. The fractions of defects in these states are f+, f0 and f−, with

f+ + f0 + f− = 1.

There are N identical defects per unit interface area. The densities n of electrons and p of holes are those at the interface plane, not in the bulk. Centimetres, seconds and electronvolts are used, because atomic units are unnatural for carrier densities and capture rates.

Four capture processes can occur:

D+ + electron → D0, coefficient a,
D0 + electron → D−, coefficient b,
D0 + hole → D+, coefficient c,
D− + hole → D0, coefficient d.

A coefficient times a carrier density is a rate per defect in the initial state. Thus a defect in D+ captures electrons at the rate an. The four coefficients are independent of one another: they involve different initial states or different carriers, and nothing below relates one to another.

Each capture process has a reverse, in which the defect emits a carrier. A defect in D+ can emit a hole, which means that it takes an electron from the valence band and becomes D0. The emission rates are not free parameters once the capture coefficients and the transition levels are given.

**Emission from detailed balance.** Let E1 be the energy needed to add an electron to D+, and E2 the energy needed to add another to D0. On the scale of the band edges Ec and Ev, these are the (+/0) and (0/−) transition levels. Their difference E2 − E1 may have either sign.

In equilibrium at temperature T and Fermi level μ, a microstate with energy E and M electrons has the weight exp[−(E − Mμ)/kT]. Take the energy of D+ as zero. D+ and D− each have one spin state, since the orbital is empty or doubly filled, while D0 has two. Their weights are therefore

W+ = 1,
W0 = 2 exp[−(E1 − μ)/kT],
W− = exp[−(E1 + E2 − 2μ)/kT].

Excited states of the defect are neglected. Dividing neighbouring weights gives

f0/f+ = 2 exp[(μ − E1)/kT],
f−/f0 = (1/2) exp[(μ − E2)/kT].

For nondegenerate carriers the equilibrium densities are

n = Nc exp[−(Ec − μ)/kT],
p = Nv exp[−(μ − Ev)/kT],
np = ni²,

where Nc and Nv are the effective densities of states of the bands and ni is the intrinsic density. It is convenient to define n1 and n2 by writing the equilibrium ratios as f0/f+ = n/n1 and f−/f0 = n/n2. Inserting n and cancelling μ gives

n1 = (Nc/2) exp[−(Ec − E1)/kT],
n2 = 2Nc exp[−(Ec − E2)/kT].

The factors 1/2 and 2 come from the two spin states of D0. The companion hole densities are defined by

p1 = ni²/n1, p2 = ni²/n2.

Detailed balance requires each process to be cancelled by its own reverse in equilibrium. For electron exchange between D+ and D0, let e be the emission rate of a defect in D0. Then an f+ = e f0, so e = an f+/f0 = an1. For hole exchange between the same states, let h be the emission rate of a defect in D+. Then cp f0 = h f+, so h = cp f0/f+ = cpn/n1 = cp1. The last step uses np = ni².

The second pair of states is treated in the same way. Electron emission from D− has the rate bn f0/f− = bn2. Hole emission from D0 has the rate dp f−/f0 = dpn/n2 = dp2.

None of the four emission rates contains μ. They are now used away from equilibrium as well. This requires that each band remain thermal at the temperature T, that its carriers remain nondegenerate, and that the capture coefficients not depend on the injection.

**Occupations.** Collect the rates that connect neighbouring states:

D+ → D0: U1 = an + cp1,
D0 → D+: D1 = cp + an1,
D0 → D−: U2 = bn + dp2,
D− → D0: D2 = dp + bn2.

U stands for a step up in electron number and D for a step down. Charge is assumed to change by one electron at a time, so there is no direct path between D+ and D−. The populations obey

df+/dt = −U1 f+ + D1 f0,
df−/dt = U2 f0 − D2 f−,

and f0 follows from the normalization. In a steady state both derivatives vanish, so that

f+ = f0 D1/U1, f− = f0 U2/D2.

Putting these into f+ + f0 + f− = 1 gives

f0 = 1/(1 + D1/U1 + U2/D2).

The net flow across each link is zero because the states form a chain. The carrier traffic on a link need not vanish: electrons can drive the defect up while holes drive it down, and this is recombination.

**Approach to the steady state.** Eliminate f0 from the population equations:

df+/dt = D1 − (U1 + D1) f+ − D1 f−,
df−/dt = U2 − U2 f+ − (U2 + D2) f−.

Let x and y be the deviations of f+ and f− from their steady values. If both vary as exp(−λt), then

λx = (U1 + D1)x + D1 y,
λy = U2 x + (U2 + D2)y.

A nonzero solution requires

λ² − (A + B)λ + AB − D1U2 = 0, A = U1 + D1, B = U2 + D2.

Expanding AB and subtracting D1U2 leaves

AB − D1U2 = U1U2 + U1D2 + D1D2.

The discriminant is

(A + B)² − 4AB + 4D1U2 = (A − B)² + 4D1U2.

It is positive, so the two roots are real. Their sum and their product are positive, so both roots are positive. At fixed n and p the steady state is therefore unique, and every initial population decays to it. The smaller root tells how slowly n and p must vary for the occupations to stay close to their steady values. This alone does not make the carrier counts steady. While the populations change, net electron capture exceeds net hole capture by d(f− − f+)/dt, and this recharging term must also be small compared with the recombination rate derived next.

**The recombination rate.** Let r be the net number of electrons captured per defect and unit time. Capture minus emission on the two links gives

r = a(n f+ − n1 f0) + b(n f0 − n2 f−).

In the first bracket insert f+ = f0 D1/U1:

n f+ − n1 f0 = f0 (nD1 − n1U1)/U1
= f0 (cnp + ann1 − ann1 − cn1p1)/U1
= f0 c(np − ni²)/U1.

The terms in a cancel, and n1p1 = ni². In the second bracket insert f− = f0 U2/D2:

n f0 − n2 f− = f0 (nD2 − n2U2)/D2
= f0 (dnp + bnn2 − bnn2 − dn2p2)/D2
= f0 d(np − ni²)/D2.

The total rate per unit area, R = Nr, is therefore

R = N f0 (np − ni²)[ac/U1 + bd/D2].

The holes must give the same number, since the mean charge of the defect is steady. Their net capture is c(p f0 − p1 f+) + d(p f− − p2 f0). The first term equals

c f0 (pU1 − p1D1)/U1 = c f0 (anp + cpp1 − cpp1 − an1p1)/U1 = ac f0 (np − ni²)/U1,

and the second equals

d f0 (pU2 − p2D2)/D2 = d f0 (bnp + dpp2 − dpp2 − bn2p2)/D2 = bd f0 (np − ni²)/D2.

The two counts agree link by link. The sign of R is that of np − ni²: there is net recombination when carriers are in excess, net generation when they are depleted, and neither in equilibrium.

The four capture coefficients do not fix R by themselves. Besides N, n and p, the two transition levels enter through n1, p1, n2 and p2.

**When the levels drop out.** Suppose that each emission rate is much smaller than the capture rate in the same sum. Then U1 → an, D1 → cp, U2 → bn and D2 → dp, while np − ni² → np. The bracket times np becomes cp + bn, and

R = N(bn + cp)/[1 + cp/(an) + bn/(dp)].

This limit contains the four coefficients but no level energy. Its numerator is the rate at which a neutral defect captures either carrier. Its denominator accounts for the time that the defect spends charged and unable to start another capture from D0.

The accuracy of the limit can be bounded. Let ε be the largest of the four ratios

cp1/(an), an1/(cp), dp2/(bn), bn2/(dp).

Restoring emission multiplies each of U1, D1, U2 and D2 by a factor between 1 and 1 + ε. The ratios D1/U1 and U2/D2 then change by factors between 1/(1 + ε) and 1 + ε, and so does f0. The bracket ac/U1 + bd/D2 changes by a factor between 1/(1 + ε) and 1. Finally,

ni²/(np) = [cp1/(an)][an1/(cp)] ≤ ε²,

so np − ni² lies between (1 − ε²)np and np. Multiplying the three lower factors gives (1 − ε²)/(1 + ε)² = (1 − ε)/(1 + ε). Hence, for ε < 1,

(1 − ε)/(1 + ε) ≤ R(full)/R(no emission) ≤ 1 + ε.

A small ε is sufficient for dropping the levels, but it is not necessary. If nearly all defects are in D+, use f0/U1 = f+/D1 to write the first part of r as f+ac(np − ni²)/D1. With cp ≫ an1 and np ≫ ni² this is close to f+an. Hole emission, which enters U1, has cancelled except for its small effect on f+. The second part of r is at most f0bn, because D2 is at least dp, and it is negligible when bf0 ≪ a. The defect then waits for an electron, which is the minority carrier unless c greatly exceeds a, and the rate tends to Nan. At the opposite end, f0/D2 = f−/U2 leads in the same way to Ndp, provided that bn ≫ dp2 and cf0 ≪ d.

**A worked case.** The following round model parameters are not assigned to a material. The gap is 1.1 eV, T = 300 K, and both bands have the free-electron density-of-states mass, so that Nc = Nv = 2.509 × 10¹⁹ cm⁻³. The levels lie 0.3 and 0.8 eV above the valence band edge. The coefficients, in cm³/s, are

a = 1 × 10⁻⁷, b = 2 × 10⁻⁹, c = 1 × 10⁻⁹, d = 4 × 10⁻⁸.

Capture by a charged defect of opposite sign is thus taken to be much faster than capture by a neutral one. The defect density is N = 10¹⁰ cm⁻².

The emission densities are n1 = p2 = 4.56 × 10⁵ cm⁻³ and p1 = n2 = 4.580 × 10¹⁴ cm⁻³. These equalities reflect the symmetric placing of the levels. Away from equilibrium, the electrons and the holes are each described by their own Fermi level, called a quasi-Fermi level. Using these two levels in the expressions for n and p gives np = ni² exp(Δ/kT), where Δ is the electron level minus the hole level. A splitting Δ = 0.6 eV gives n = p = 1.584 × 10¹⁵ cm⁻³ when the two densities are equal. Then

U1 = 1.584 × 10⁸ + 4.58 × 10⁵ = 1.5886 × 10⁸ s⁻¹,
D1 = 1.584 × 10⁶ s⁻¹,
U2 = 3.168 × 10⁶ s⁻¹,
D2 = 6.336 × 10⁷ + 9.16 × 10⁵ = 6.428 × 10⁷ s⁻¹.

The neutral fraction is

f0 = 1/(1 + 0.00997 + 0.04929) = 0.944.

The bracket in the rate is

ac/U1 + bd/D2 = 6.295 × 10⁻²⁵ + 1.2446 × 10⁻²⁴ = 1.874 × 10⁻²⁴ cm⁶/s.

With np = 2.509 × 10³⁰ cm⁻⁶, and ni² negligible beside it, the rate per defect is

r = 0.944 × 2.509 × 10³⁰ × 1.874 × 10⁻²⁴ = 4.44 × 10⁶ s⁻¹.

Multiplication by N gives R = 4.44 × 10¹⁶ cm⁻² s⁻¹, or 4.44 × 10²⁰ m⁻² s⁻¹. The slower relaxation rate is 6.74 × 10⁷ s⁻¹, so the occupations follow n and p if these change little in about 15 ns. At this splitting that also suffices for the rate: when ln(n/p) oscillates by ±0.2 at fixed np, with an angular frequency of one hundredth of the relaxation rate, both carrier counts stay within 0.2% of r. At small splitting it does not suffice. For Δ = 0.1 eV and n = n2, r is below 1 s⁻¹, and the same kind of modulation makes the electron count depart from r by about a thousand times r, because recharging of the defect dominates.

Without emission the rate would be 4.48 × 10¹⁶ cm⁻² s⁻¹, which is 1.0% above the full value. Here ε = 0.0145, and the bound permits the full rate to lie at most 2.9% below the emission-free one.

At the same np but n/p = 10⁴, ε is 1.45 and the bound gives no assurance. The two rates nevertheless differ by only 0.3%. The fraction f− is 0.995 there, so this is the minority-capture limit just described, in which the large emission rate bn2 nearly cancels.

## Second half: the history of one defect, and what the result implies

The symbols carried over are these. A defect D+, D0 or D− captures carriers with the coefficients a (electron by D+), b (electron by D0), c (hole by D0) and d (hole by D−). The carrier densities at the interface are n and p, and N is the number of defects per unit area. Emission is described by n1, p1 for the (+/0) level and n2, p2 for the (0/−) level, with n1p1 = n2p2 = ni². The rates between charge states are

U1 = an + cp1 for D+ → D0,
D1 = cp + an1 for D0 → D+,
U2 = bn + dp2 for D0 → D−,
D2 = dp + bn2 for D− → D0.

The balance of populations gave f0 = 1/(1 + D1/U1 + U2/D2), f+ = f0 D1/U1, f− = f0 U2/D2 and

R = Nr, r = f0 (np − ni²)[ac/U1 + bd/D2].

The balance of populations has given the steady recombination rate of the three-state defect, and has shown when the level energies can be left out. It remains to derive the same rate from the history of a single defect, and to find when two independent centres are an adequate substitute, what rates reveal about the coefficients, and how the rate varies with band bending.
